# Van Roosbroeck–Shockley relation and radiative recombination in a parabolic GaAs model: a numerical check

```python
# Result under test: the van Roosbroeck-Shockley relation
#   r0(E) = alpha(E) n^2 E^2 / (pi^2 hbar^3 c^2 (exp(E/kT) - 1))
# and the radiative coefficient B = (integral of r0) / (n0 p0) of a parabolic
# direct-gap model, in closed form
#   B = (1/2) (2 pi hbar^2/kT)^(3/2) A(Eg + 3kT/2)
#       * sum_h mu_h^(3/2) / (me^(3/2) sum_h mh^(3/2)).
# alpha: absorption coefficient; n: refractive index; E: photon energy;
# A(E): spontaneous rate of a valence hole state with filled conduction level;
# me, mh, mu_h: electron, hole and reduced masses (h = heavy, light);
# EP: Kane energy, 2 |<S|px|X>|^2 / m0.  SI units inside, eV and cm in print.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

eV, hbar, c, m0, eps0, pi = C.e, C.hbar, C.c, C.m_e, C.epsilon_0, np.pi
T, gap, EP, index, eps_r = 300.0, 1.42 * eV, 25.0 * eV, 3.6, 12.9
me, holes = 0.067 * m0, np.array([0.50, 0.08]) * m0
kT = C.k * T
mu = me * holes / (me + holes)
p2 = m0 * EP / 6


def flux(E):
    """Mode density times photon velocity, per energy."""
    return index**2 * E**2 / (pi**2 * hbar**3 * c**2)


def joint_density(E, mass):
    x = np.maximum(E - gap, 0)
    return (2 * mass / hbar**2)**1.5 * np.sqrt(x) / (2 * pi**2)


def alpha_band(E, mass):
    return (pi * C.e**2 * p2 * joint_density(E, mass)
            / (index * eps0 * c * m0**2 * E / hbar))


def alpha(E):
    return sum(alpha_band(E, m) for m in mu)


def spont(E):
    return index * C.e**2 * E * p2 / (pi * eps0 * hbar**2 * m0**2 * c**3)


def B_closed(temp, Eg):
    t = C.k * temp
    masses = np.sum(mu**1.5) / (me**1.5 * np.sum(holes**1.5))
    return 0.5 * (2 * pi * hbar**2 / t)**1.5 * spont(Eg + 1.5 * t) * masses


# ---- photon modes counted in a periodic box with a dispersive index
slope = 0.6 / eV
E0 = gap


def wave_number(E):
    return (index + slope * (E - E0)) * E / (hbar * c)


box = 2 * pi * 100 / wave_number(E0)
ints = np.arange(-112, 113, dtype=np.int32)**2
r2 = ints[:, None, None] + ints[None, :, None] + ints[None, None, :]
Ea, Eb = 0.98 * E0, 1.02 * E0
ra, rb = (wave_number(E) * box / (2 * pi) for E in (Ea, Eb))
assert rb < 112
modes = 2 * np.count_nonzero((r2 > ra**2) & (r2 <= rb**2))
del r2
dE = 1e-4 * E0
v_group = 2 * dE / (hbar * (wave_number(E0 + dE) - wave_number(E0 - dE)))
flux_ratio = modes / (box**3 * (Eb - Ea)) * v_group / flux(E0)
assert abs(flux_ratio - 1) < 0.01

# ---- strength of heavy and light holes for a fixed polarization z
L = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[i, j, k], L[i, k, j] = -1j, 1j
S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
J = [np.kron(L[i], np.eye(2)) + np.kron(np.eye(3), S[i]) for i in range(3)]
J2 = sum(j @ j for j in J)
strength = np.zeros(2)
cosines, weights = np.polynomial.legendre.leggauss(12)
for u, w in zip(cosines, weights):
    vec = np.linalg.eigh(10 * J2 + np.sqrt(1 - u * u) * J[0] + u * J[2])[1]
    z_part = np.sum(abs(vec[4:6])**2, axis=0)
    strength += w / 2 * np.array([z_part[[2, 5]].mean(), z_part[[3, 4]].mean()])
assert np.allclose(strength, 1 / 3, atol=1e-10)

# ---- absorption from Rabi oscillations of the pair continuum
E_drive, intensity = gap + 0.1 * eV, 1e4
omega = E_drive / hbar
A0 = np.sqrt(2 * intensity / (index * eps0 * c * omega**2))
V = C.e * A0 * np.sqrt(p2) / (2 * m0)
step = 0.6 * eV / 600000
pair = gap + (np.arange(600000) + 0.5) * step
J_pair = sum(joint_density(pair, m) for m in mu)
W = np.sqrt(4 * V**2 + (pair - E_drive)**2)


def excited(t):
    return np.sum(J_pair * 4 * V**2 / W**2 * np.sin(W * t / (2 * hbar))**2) * step


t1 = hbar / (1e-3 * eV)
alpha_rabi = E_drive * (excited(2 * t1) - excited(t1)) / t1 / intensity
assert abs(alpha_rabi / alpha(E_drive) - 1) < 5e-3

# ---- sums over wave vector: carrier densities and spontaneous emission
node, wt = np.polynomial.legendre.leggauss(600)
kmax = np.sqrt(2 * holes[0] * 45 * kT) / hbar
kk, wk = (node + 1) * kmax / 2, wt * kmax / 2
dos = wk * kk**2 / pi**2
Eh = [(hbar * kk)**2 / (2 * m) for m in holes]


def electron_energy(a):
    g = (hbar * kk)**2 / (2 * me)
    return 2 * g / (1 + np.sqrt(1 + 4 * a * g))


def n_of(eta, a=0.0):
    return np.sum(dos * expit(eta - electron_energy(a) / kT))


def p_of(eta):
    return sum(np.sum(dos * expit(eta - e / kT)) for e in Eh)


def levels(density, a=0.0):
    return (brentq(lambda x: np.log(n_of(x, a) / density), -60, 40),
            brentq(lambda x: np.log(p_of(x) / density), -60, 40))


def rate_k(eta_e, eta_h, a=0.0):
    Ee = electron_energy(a)
    return sum(np.sum(dos * spont(gap + Ee + e) * expit(eta_e - Ee / kT)
                      * expit(eta_h - e / kT)) for e in Eh)


def rate_absorption(eta_e, eta_h):
    """Emission from net absorption and the quasi-Fermi level splitting."""
    xmax = np.sqrt(60 * kT)
    x, wx = (node + 1) * xmax / 2, wt * xmax / 2
    E = gap + x**2
    bose = 1 / np.expm1(E / kT - (gap / kT + eta_e + eta_h))
    total = 0.0
    for mh, mr in zip(holes, mu):
        fc = expit(eta_e - x**2 * mr / me / kT)
        fv = 1 - expit(eta_h - x**2 * mr / mh / kT)
        total += np.sum(2 * x * wx * alpha_band(E, mr) * (fv - fc)
                        * flux(E) * bose)
    return total


# ---- equilibrium: absorption integral, k-sum and closed form
half = -gap / (2 * kT)
ni2 = n_of(half) * p_of(half)
R0 = quad(lambda x: 2 * x * kT * alpha(gap + x * x * kT) * flux(gap + x * x * kT)
          / np.expm1(gap / kT + x * x) * np.exp(gap / kT), 0, 7,
          epsabs=0, epsrel=1e-10)[0] * np.exp(-gap / kT)
B_vrs, B_k, B = R0 / ni2, rate_k(half, half) / ni2, B_closed(T, gap)
assert abs(B_vrs / B - 1) < 1e-6 and abs(B_k / B - 1) < 1e-6
assert 1e-16 < B < 1e-15

# ---- high injection: general relation, with and without gain
B_inj, split = {}, {}
for dens in (1e17, 1e18, 3e18):
    e, h = levels(dens * 1e6)
    r = rate_k(e, h)
    assert abs(rate_absorption(e, h) / r - 1) < 1e-6
    B_inj[dens], split[dens] = r / (dens * 1e6)**2, (e + h) * kT
assert split[1e18] < 0 < split[3e18]

# ---- emission spectrum
Egrid = gap + np.linspace(0, 0.3, 300001) * eV
spec = alpha(Egrid) * flux(Egrid) * np.exp(-(Egrid - gap) / kT)
E_peak = Egrid[np.argmax(spec)]
above = Egrid[spec > spec.max() / 2]
width = above[-1] - above[0]

# ---- electron-hole attraction: thermal contact density relative to free pairs
rydberg = C.value('Rydberg constant times hc in J') * mu / m0 / eps_r**2
radius = C.value('Bohr radius') * eps_r * m0 / mu
debye = np.sqrt(eps0 * eps_r * kT / (C.e**2 * 2 * 1e23))


def contact_series(theta):
    """Bound plus continuum Coulomb states; theta = kT / exciton Rydberg."""
    cont = quad(lambda x: 4 * pi * x * np.exp(-x * x / theta)
                / -np.expm1(-2 * pi / x), 1e-9, 7 * np.sqrt(theta))[0]
    q = np.arange(1, 5001)
    bound = np.sum(4 * pi / q**3 * np.exp(1 / (q**2 * theta)))
    free = np.sqrt(pi) / 2 * theta**1.5
    return cont / free, bound / free


def contact_grid(theta, kappa):
    """Radial diagonalization with potential -2 exp(-kappa r)/r."""
    size = 3000
    h = 6.0 / size
    r = h * np.arange(1, size)
    val, vec = eigh_tridiagonal(2 / h**2 - 2 * np.exp(-kappa * r) / r,
                                np.full(size - 2, -1 / h**2), select='v',
                                select_range=(-5, 40 * theta))
    slope0 = vec[0] / (np.sqrt(h) * h * (1 - h))
    free = theta**1.5 / (2 * np.sqrt(pi))
    return np.sum(slope0**2 * np.exp(-val / theta)) / free


share = mu**1.5 / np.sum(mu**1.5)
parts = np.array([contact_series(kT / ry) for ry in rydberg])
bare = parts.sum(axis=1)
for ry, f in zip(rydberg, bare):
    assert abs(contact_grid(kT / ry, 0.0) / f - 1) < 5e-3
F_cont, F_bound = share @ parts
F_bare = share @ bare
F_scr = share @ np.array([contact_grid(kT / ry, a / debye)
                          for ry, a in zip(rydberg, radius)])
assert 1 < F_scr < F_bare


# ---- warped valence bands, nonparabolic conduction band, temperature
def mass_factor(g1, g2, g3):
    u, w = np.polynomial.legendre.leggauss(40)
    phi = (np.arange(80) + 0.5) * 2 * pi / 80
    s2 = (1 - u**2)[:, None]
    x2, y2, z2 = s2 * np.cos(phi)**2, s2 * np.sin(phi)**2, (u**2)[:, None]
    root = 2 * np.sqrt(g2**2 + 3 * (g3**2 - g2**2) * (x2*y2 + y2*z2 + z2*x2))
    num = den = 0.0
    for inv in (g1 - root, g1 + root):
        num += np.sum(w[:, None] * (inv + m0 / me)**-1.5) / 160
        den += np.sum(w[:, None] * inv**-1.5) / 160
    return num / ((me / m0)**1.5 * den)


luttinger = (7.0, 2.1, 2.9)
own = np.sum(mu**1.5) / (me**1.5 * np.sum(holes**1.5)) * m0**1.5
iso1 = (m0 / holes[0] + m0 / holes[1]) / 2
iso2 = (m0 / holes[1] - m0 / holes[0]) / 4
assert abs(mass_factor(iso1, iso2, iso2) / own - 1) < 1e-10
B_warp = B * mass_factor(*luttinger) / own
nonpar = (1 - me / m0)**2 / gap
e, h = levels(1e18, nonpar)
B_nonpar = rate_k(e, h, nonpar) / 1e36
gap_slope = -0.45e-3 * eV
B_hot = B_closed(350.0, gap + 50 * gap_slope)
escape = (1 - np.sqrt(1 - 1 / index**2)) / 2


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


cm3 = "cm^3/s"
show("Temperature", T, "K")
show("Thermal energy kT", kT / eV * 1e3, "meV")
show("Gap (rough)", gap / eV, "eV")
show("Kane energy EP (rough)", EP / eV, "eV")
show("Refractive index (rough)", index)
show("Static dielectric constant (rough)", eps_r)
show("Electron mass (rough)", me / m0, "m0")
show("Heavy-hole mass (rough)", holes[0] / m0, "m0")
show("Light-hole mass (rough)", holes[1] / m0, "m0")
show("Reduced mass, heavy hole", mu[0] / m0, "m0")
show("Reduced mass, light hole", mu[1] / m0, "m0")
show("Mode test: index slope", slope * eV, "1/eV")
show("Mode test: group index", c / v_group)
show("Mode test: counted flux / formula", flux_ratio, "", ".5f")
show("Direction-averaged strength, heavy hole", strength[0], "", ".6f")
show("Direction-averaged strength, light hole", strength[1], "", ".6f")
show("Absorption 0.1 eV above gap, formula", alpha(E_drive) / 100, "1/cm")
show("Absorption 0.1 eV above gap, Rabi sum", alpha_rabi / 100, "1/cm")
show("Emission peak energy", E_peak / eV, "eV", ".4f")
show("Wavelength at that energy", C.h * c / E_peak * 1e9, "nm", ".1f")
show("Emission full width at half maximum", width / eV * 1e3, "meV")
show("Spontaneous rate A at Eg + 3kT/2", spont(gap + 1.5 * kT), "1/s")
show("Intrinsic density", np.sqrt(ni2) / 1e6, "cm^-3")
show("Equilibrium emission rate R0", R0 / 1e6, "cm^-3 s^-1")
show("B from absorption integral", B_vrs * 1e6, cm3, ".5g")
show("B from k-sum of emission", B_k * 1e6, cm3, ".5g")
show("B from closed form", B * 1e6, cm3, ".5g")
show("B from closed form, SI", B, "m^3/s")
show("Low-injection lifetime at doping 1e17 cm^-3", 1e9 / (B * 1e23), "ns")
for dens in B_inj:
    show(f"B at n = p = {dens:.0e} cm^-3", B_inj[dens] * 1e6, cm3)
    show("  quasi-Fermi splitting minus gap", split[dens] / eV * 1e3, "meV")
show("Exciton Rydberg, heavy hole", rydberg[0] / eV * 1e3, "meV")
show("Exciton Rydberg, light hole", rydberg[1] / eV * 1e3, "meV")
show("Exciton radius, heavy hole", radius[0] * 1e9, "nm")
show("Exciton radius, light hole", radius[1] * 1e9, "nm")
show("Debye length at n = p = 1e17 cm^-3", debye * 1e9, "nm")
show("Coulomb factor, continuum part", F_cont)
show("Coulomb factor, bound part", F_bound)
show("Coulomb factor, unscreened total", F_bare)
show("Coulomb factor, Debye-screened at 1e17 cm^-3", F_scr)
show("B with unscreened attraction", B * F_bare * 1e6, cm3)
show("B with screened attraction", B * F_scr * 1e6, cm3)
print("Luttinger parameters (rough):", *luttinger)
show("B with warped valence bands", B_warp * 1e6, cm3)
show("Nonparabolicity of conduction band", nonpar * eV, "1/eV")
show("B with nonparabolic conduction band", B_nonpar * 1e6, cm3)
show("Gap slope with temperature (rough)", gap_slope / eV * 1e3, "meV/K")
show("B at 350 K", B_hot * 1e6, cm3)
show("Absorption length at emission peak", 1e6 / alpha(E_peak), "um")
show("Escape-cone fraction per face", escape * 100, "%")
print("OK")
```

Printed output:

```
Temperature: 300 K
Thermal energy kT: 25.85 meV
Gap (rough): 1.42 eV
Kane energy EP (rough): 25 eV
Refractive index (rough): 3.6
Static dielectric constant (rough): 12.9
Electron mass (rough): 0.067 m0
Heavy-hole mass (rough): 0.5 m0
Light-hole mass (rough): 0.08 m0
Reduced mass, heavy hole: 0.05908 m0
Reduced mass, light hole: 0.03646 m0
Mode test: index slope: 0.6 1/eV
Mode test: group index: 4.452
Mode test: counted flux / formula: 1.00068
Direction-averaged strength, heavy hole: 0.333333
Direction-averaged strength, light hole: 0.333333
Absorption 0.1 eV above gap, formula: 7678 1/cm
Absorption 0.1 eV above gap, Rabi sum: 7678 1/cm
Emission peak energy: 1.4332 eV
Wavelength at that energy: 865.1 nm
Emission full width at half maximum: 47.25 meV
Spontaneous rate A at Eg + 3kT/2: 1.899e+09 1/s
Intrinsic density: 2.395e+06 cm^-3
Equilibrium emission rate R0: 1419 cm^-3 s^-1
B from absorption integral: 2.4735e-10 cm^3/s
B from k-sum of emission: 2.4735e-10 cm^3/s
B from closed form: 2.4735e-10 cm^3/s
B from closed form, SI: 2.473e-16 m^3/s
Low-injection lifetime at doping 1e17 cm^-3: 40.43 ns
B at n = p = 1e+17 cm^-3: 2.423e-10 cm^3/s
  quasi-Fermi splitting minus gap: -153.4 meV
B at n = p = 1e+18 cm^-3: 2.059e-10 cm^3/s
  quasi-Fermi splitting minus gap: -15.19 meV
B at n = p = 3e+18 cm^-3: 1.582e-10 cm^3/s
  quasi-Fermi splitting minus gap: 81.13 meV
Exciton Rydberg, heavy hole: 4.831 meV
Exciton Rydberg, light hole: 2.981 meV
Exciton radius, heavy hole: 11.55 nm
Exciton radius, light hole: 18.72 nm
Debye length at n = p = 1e17 cm^-3: 9.599 nm
Coulomb factor, continuum part: 3.105
Coulomb factor, bound part: 1.332
Coulomb factor, unscreened total: 4.437
Coulomb factor, Debye-screened at 1e17 cm^-3: 3.084
B with unscreened attraction: 1.097e-09 cm^3/s
B with screened attraction: 7.629e-10 cm^3/s
Luttinger parameters (rough): 7.0 2.1 2.9
B with warped valence bands: 1.984e-10 cm^3/s
Nonparabolicity of conduction band: 0.613 1/eV
B with nonparabolic conduction band: 2.42e-10 cm^3/s
Gap slope with temperature (rough): -0.45 meV/K
B at 350 K: 1.941e-10 cm^3/s
Absorption length at emission peak: 3.385 um
Escape-cone fraction per face: 1.968 %
OK
```
